# Nara-screened donor potential in silicon: a Coulomb tail plus three exponentials: test program

```python
"""Donor potential screened by Nara's dielectric function of silicon.

Result under test (atomic units, electron energy, r > 0):
  U(r) = -(1/r) [1/kappa + A exp(-alpha r) + (1-A) exp(-beta r)
                 - exp(-gamma r)/kappa]
is the Fourier transform of -4 pi / (q^2 eps(q)), where
  1/eps(q) = A q^2/(q^2+alpha^2) + (1-A) q^2/(q^2+beta^2)
             + (1/kappa) gamma^2/(q^2+gamma^2).
kappa: static dielectric constant; alpha, beta, gamma: inverse lengths;
A: dimensionless weight.  Lengths are in Bohr radii and energies in
hartree inside the program; printed values carry their own units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import gto, scf

BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
MEV = 1000 * HARTREE_EV

# Commonly used silicon parameter set of Nara's form (input)
A, alpha, beta, gamma, kappa = 1.175, 0.7572, 0.3123, 2.044, 11.4
weights = np.array([A, 1 - A, -1 / kappa])
rates = np.array([alpha, beta, gamma])


def inv_eps(q):
    return (A * q**2 / (q**2 + alpha**2)
            + (1 - A) * q**2 / (q**2 + beta**2)
            + gamma**2 / (q**2 + gamma**2) / kappa)


def ratio(r):
    """Potential divided by the static Coulomb potential."""
    r = np.asarray(r, dtype=float)
    short = np.exp(-np.multiply.outer(r, rates)) @ weights
    return 1 + kappa * short


def potential(r):
    return -ratio(r) / (kappa * r)


def induced_density(r):
    return np.sum(weights * rates**2 * np.exp(-rates * r)) / (4*np.pi*r)


def enclosed_charge(r):
    x = rates * r
    return 1 / kappa + np.sum(weights * (1 + x) * np.exp(-x))


# --- Fourier integral taken directly from the dielectric function
def potential_from_q(r):
    low = quad(lambda q: np.sin(q * r) / q * inv_eps(q), 0, 1,
               epsabs=1e-12, epsrel=1e-12, limit=300)[0]
    high = quad(lambda q: inv_eps(q) / q, 1, np.inf, weight="sin",
                wvar=r, epsabs=1e-10, limlst=300, limit=300)[0]
    return -2 / (np.pi * r) * (low + high)


radii_nm = np.array([0.05, 0.1, 0.2, 0.3, 0.5, 1.0, 2.0])
radii = radii_nm / BOHR_NM
direct = np.array([potential_from_q(r) for r in radii])
transform_error = np.max(np.abs(direct / potential(radii) - 1))
assert transform_error < 1e-6

# --- Limits and monotonic screening of the fit
q_grid = np.linspace(0, 30, 30001)
assert abs(inv_eps(0.0) - 1 / kappa) < 1e-14
assert abs(inv_eps(1e5) - 1) < 1e-9
assert np.all(np.diff(inv_eps(q_grid)) > 0)

# --- Constant left at the nucleus after the bare -1/r is removed
core_constant = A * alpha + (1 - A) * beta - gamma / kappa
core_from_q = 2 / np.pi * quad(lambda q: 1 - inv_eps(q), 0, np.inf,
                               epsabs=1e-10, limit=300)[0]
assert abs(core_constant - core_from_q) < 1e-7
assert abs(potential(1e-4) + 1e4 - core_constant) < 1e-3

# --- Poisson equation and Gauss law by finite differences
step = 1e-3
for r in (0.5, 1.5, 4.0, 9.0):
    rphi = [-x * potential(x) for x in (r - step, r, r + step)]
    curvature = (rphi[0] - 2 * rphi[1] + rphi[2]) / step**2
    assert abs(curvature / (4*np.pi*r) - induced_density(r)) < 1e-6
    slope = (potential(r + step) - potential(r - step)) / (2 * step)
    assert abs(r**2 * slope - enclosed_charge(r)) < 1e-5
induced_total = quad(lambda r: 4*np.pi*r**2 * induced_density(r),
                     0, 150, limit=300, epsabs=1e-11)[0]
assert abs(induced_total - (1 - 1 / kappa)) < 1e-8

# --- Volume integral of the short-range part against slope of 1/eps
moment = -4 * np.pi * np.sum(weights / rates**2)
moment_r = quad(lambda r: 4*np.pi*r**2*(potential(r) + 1/(kappa*r)),
                0, 150, limit=300, epsabs=1e-10)[0]
small_q = 1e-3
moment_q = -4*np.pi*(inv_eps(small_q) - inv_eps(0.0)) / small_q**2
assert abs(moment_r / moment - 1) < 1e-6
assert abs(moment_q / moment_r - 1) < 1e-3
assert moment_r < 0

# --- Radii that mark the change from core to tail
cross = brentq(lambda r: ratio(r) - 1, 2, 6)
weakest = minimize_scalar(lambda r: float(ratio(r)), bounds=(cross, 15),
                          method="bounded")
tail = brentq(lambda r: ratio(r) - 0.99, 12, 40)
far = np.linspace(tail + 0.01, 100, 2000)
assert np.all(np.abs(ratio(far) - 1) < 0.01)
least = minimize_scalar(enclosed_charge, bounds=(5, 15),
                        method="bounded")
charge_grid = [enclosed_charge(r) for r in np.linspace(0.01, 80, 8000)]
assert min(charge_grid) > 0

# --- Hydrogenic envelope, rough silicon band data
m_t, m_l, lattice_nm, valley_fraction = 0.19, 0.92, 0.543, 0.85
mass = 3 / (2 / m_t + 1 / m_l)
a_env = kappa / mass
binding = mass / (2 * kappa**2)


def short_shift(a):
    return -4 / a**3 * np.sum(weights / (rates + 2 / a)**2)


def coupling(q, a):
    coulomb = 1 / (kappa * (q**2 + 4 / a**2))
    short = np.sum(weights / (q**2 + (rates + 2 / a)**2))
    return -4 / a**3 * (coulomb + short)


shift_quad = quad(lambda r: 4 * r**2 / a_env**3 * np.exp(-2*r/a_env)
                  * (potential(r) + 1/(kappa*r)), 0, 200,
                  limit=400, epsabs=1e-13)[0]
intra = short_shift(a_env)
assert abs(shift_quad / intra - 1) < 1e-5

zone = 2 * np.pi * BOHR_NM / lattice_nm
valleys = valley_fraction * zone * np.vstack([np.eye(3), -np.eye(3)])
q_perp = np.linalg.norm(valleys[0] - valleys[1])
q_par = np.linalg.norm(valleys[0] - valleys[3])

# Matrix elements by integration over radius and polar angle
t, wt = np.polynomial.legendre.leggauss(600)
x, wx = np.polynomial.legendre.leggauss(10)
edges = np.linspace(0, 15 * a_env, 401)
half = np.diff(edges)[:, None] / 2
r_nodes = (edges[:-1, None] + half * (1 + x)).ravel()
r_weights = (half * wx).ravel()
radial = (2 * r_nodes**2 / a_env**3 * np.exp(-2 * r_nodes / a_env)
          * potential(r_nodes) * r_weights)
for q in (q_perp, q_par):
    angular = np.cos(q * np.outer(r_nodes, t)) @ wt
    assert abs(radial @ angular / coupling(q, a_env) - 1) < 1e-5

# Six-valley matrix with Bloch overlaps set to one, so the couplings
# are order-of-magnitude estimates; the symmetric state is the lowest
matrix = np.zeros((6, 6))
for i in range(6):
    for j in range(6):
        if i != j:
            dq = np.linalg.norm(valleys[i] - valleys[j])
            matrix[i, j] = coupling(dq, a_env)
levels, states = np.linalg.eigh(matrix)


def inter_shift(a):
    return 4 * coupling(q_perp, a) + coupling(q_par, a)


inter = inter_shift(a_env)
assert abs(levels[0] / inter - 1) < 1e-10
assert np.allclose(np.abs(states[:, 0]), 1 / np.sqrt(6))
inter_static = -4 / (kappa * a_env**3) * (
    4 / (q_perp**2 + 4/a_env**2) + 1 / (q_par**2 + 4/a_env**2))


def total_energy(a):
    return (1 / (2 * mass * a**2) - 1 / (kappa * a)
            + short_shift(a) + inter_shift(a))


# --- Anisotropic mass: variational ellipsoidal envelope
def ellipsoid_energy(p):
    a, b = np.exp(p)
    inverse_r = 0.5 * np.sum(wt / np.sqrt(a**2*(1-t**2) + b**2*t**2))
    kinetic = 1 / (3 * m_t * a**2) + 1 / (6 * m_l * b**2)
    return kinetic - inverse_r / kappa


fit = minimize(ellipsoid_energy, np.log([a_env, 0.6 * a_env]),
               method="Nelder-Mead",
               options={"xatol": 1e-8, "fatol": 1e-13})
assert fit.success
a_t, a_l = np.exp(fit.x)
contact_ratio = a_env**3 / (a_t**2 * a_l)

# --- Free carriers at the temperature of use
temperature, carriers_cm3 = 300.0, 1e15
debye_nm = 1e9 * np.sqrt(kappa * sc.epsilon_0 * sc.k * temperature
                         / (sc.e**2 * carriers_cm3 * 1e6))
carrier_shift = 1 / (kappa * debye_nm / BOHR_NM)

# --- Large-q law of a free electron gas at the valence density
valence = 32 * (BOHR_NM / lattice_nm)**3
k_f = (3 * np.pi**2 * valence)**(1 / 3)


def gas_response(q):
    y = q / (2 * k_f)
    shape = 0.5 + (1-y**2)/(4*y) * np.log(abs((1+y)/(1-y)))
    eps = 1 + 4 * k_f / (np.pi * q**2) * shape
    return 1 - 1 / eps


q_big = 20 * k_f
gas_law = gas_response(q_big) * q_big**4 / (16 * np.pi * valence)
assert abs(gas_law - 1) < 0.01
fit_tail = np.sum(weights * rates**2)
assert abs((1 - inv_eps(300.0)) * 300.0**2 / fit_tail - 1) < 1e-3

# --- Finite ion cores: Hartree-Fock P5+ and Si4+, ten electrons each
def core_repulsion(symbol, charge, distances):
    mol = gto.M(atom=symbol + " 0 0 0", charge=charge, spin=0,
                basis="unc-ccpvtz", verbose=0)
    mf = scf.RHF(mol)
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()
    values = []
    for d in distances:
        with mol.with_rinv_origin((0.0, 0.0, d)):
            values.append(np.sum(mol.intor("int1e_rinv") * dm))
    return np.array(values)


core_nm = np.array([0.02, 0.05, 0.1])
core_r = np.append(core_nm / BOHR_NM, 8.0)
j_p = core_repulsion("P", 5, core_r)
j_si = core_repulsion("Si", 4, core_r)
assert abs(j_p[-1] * 8 - 10) < 1e-3
assert abs(j_si[-1] * 8 - 10) < 1e-3
core_loss = core_r * (j_p - j_si)

# --- Report
print(f"A = {A}, kappa = {kappa} (dimensionless)")
print(f"alpha, beta, gamma = {alpha}, {beta}, {gamma} 1/Bohr")
print("screening lengths 1/alpha, 1/beta, 1/gamma = "
      + ", ".join(f"{BOHR_NM/m:.4f}" for m in rates) + " nm")
print("bracket coefficients kappa*A, kappa*(1-A), -1 = "
      + ", ".join(f"{kappa*w:.3f}" for w in weights))
print(f"k = e^2/(4 pi eps_vac) = {HARTREE_EV*BOHR_NM:.5f} eV nm")
print("r (nm) | U (eV) | static Coulomb (eV) | ratio")
for rn, r in zip(radii_nm, radii):
    print(f"{rn:.2f} | {HARTREE_EV*potential(r):.4f} | "
          f"{-HARTREE_EV/(kappa*r):.4f} | {ratio(r):.4f}")
terms = kappa * weights * np.exp(-rates * radii[2])
print("bracket terms alpha, beta, gamma at 0.20 nm = "
      + ", ".join(f"{v:.4f}" for v in terms))
print(f"largest relative transform error = {transform_error:.1e}")
print(f"core constant = {HARTREE_EV*core_constant:.3f} eV")
print(f"crossing radius, ratio 1 = {cross*BOHR_NM:.4f} nm")
print(f"smallest ratio = {weakest.fun:.4f} "
      f"at {weakest.x*BOHR_NM:.4f} nm")
print(f"tail within 1% beyond = {tail*BOHR_NM:.3f} nm")
print(f"static charge 1/kappa = {1/kappa:.4f} e")
print(f"minimum enclosed charge = {least.fun:.4f} e "
      f"at {least.x*BOHR_NM:.4f} nm")
print(f"total induced electron number = {induced_total:.4f}")
print("short-range volume integral = "
      f"{moment*HARTREE_EV*BOHR_NM**3:.5f} eV nm^3")
print(f"rough masses m_t, m_l = {m_t}, {m_l} m_e; mean {mass:.4f} m_e")
print(f"rough lattice constant = {lattice_nm} nm; "
      f"valley at {valley_fraction} of 2pi/a")
print(f"envelope radius = {a_env*BOHR_NM:.3f} nm")
print(f"hydrogenic binding = {binding*MEV:.2f} meV")
print(f"intravalley first-order shift = {intra*MEV:.3f} meV")
print("valley separations perp, opposite = "
      f"{q_perp/BOHR_NM:.2f}, {q_par/BOHR_NM:.2f} 1/nm")
print("eps(q) at these separations = "
      f"{1/inv_eps(q_perp):.3f}, {1/inv_eps(q_par):.3f}")
print("couplings M perp, opposite = "
      f"{coupling(q_perp,a_env)*MEV:.3f}, "
      f"{coupling(q_par,a_env)*MEV:.3f} meV")
print(f"symmetric-state intervalley shift = {inter*MEV:.2f} meV")
print(f"same with static kappa only = {inter_static*MEV:.2f} meV")
print("total energy, envelope radius a and 0.8a = "
      f"{total_energy(a_env)*MEV:.2f}, "
      f"{total_energy(0.8*a_env)*MEV:.2f} meV")
print(f"anisotropic-mass binding = {-fit.fun*MEV:.2f} meV; "
      f"contact density ratio {contact_ratio:.3f}")
print("hydrogenic binding if kappa = 11.7 (rough, 300 K) = "
      f"{mass/(2*11.7**2)*MEV:.2f} meV")
print(f"Debye length at {temperature:.0f} K, {carriers_cm3:.0e} cm^-3 = "
      f"{debye_nm:.1f} nm; level shift {carrier_shift*MEV:.2f} meV")
print("induced/mean valence density at 0.05, 0.10, 0.20 nm = "
      + ", ".join(f"{induced_density(r)/valence:.3f}"
                  for r in radii[:3]))
print("1-1/eps at q = 3/Bohr: fit, electron gas = "
      f"{1-inv_eps(3.0):.4f}, {gas_response(3.0):.4f}")
print("fraction of bare attraction removed by finite cores at "
      "0.02, 0.05, 0.10 nm = "
      + ", ".join(f"{v:.4f}" for v in core_loss[:3]))
print("PASS")
```

Printed output:

```
A = 1.175, kappa = 11.4 (dimensionless)
alpha, beta, gamma = 0.7572, 0.3123, 2.044 1/Bohr
screening lengths 1/alpha, 1/beta, 1/gamma = 0.0699, 0.1694, 0.0259 nm
bracket coefficients kappa*A, kappa*(1-A), -1 = 13.395, -1.995, -1.000
k = e^2/(4 pi eps_vac) = 1.43996 eV nm
r (nm) | U (eV) | static Coulomb (eV) | ratio
0.05 | -14.9544 | -2.5263 | 5.9196
0.10 | -3.8853 | -1.2631 | 3.0759
0.20 | -0.7279 | -0.6316 | 1.1525
0.30 | -0.3551 | -0.4210 | 0.8434
0.50 | -0.2289 | -0.2526 | 0.9061
1.00 | -0.1256 | -0.1263 | 0.9946
2.00 | -0.0632 | -0.0632 | 1.0000
bracket terms alpha, beta, gamma at 0.20 nm = 0.7657, -0.6128, -0.0004
largest relative transform error = 1.3e-12
core constant = 17.844 eV
crossing radius, ratio 1 = 0.2265 nm
smallest ratio = 0.8346 at 0.3318 nm
tail within 1% beyond = 0.897 nm
static charge 1/kappa = 0.0877 e
minimum enclosed charge = 0.0566 e at 0.4372 nm
total induced electron number = 0.9123
short-range volume integral = -0.01186 eV nm^3
rough masses m_t, m_l = 0.19, 0.92 m_e; mean 0.2583 m_e
rough lattice constant = 0.543 nm; valley at 0.85 of 2pi/a
envelope radius = 2.335 nm
hydrogenic binding = 27.04 meV
intravalley first-order shift = -0.552 meV
valley separations perp, opposite = 13.91, 19.67 1/nm
eps(q) at these separations = 1.999, 1.476
couplings M perp, opposite = -1.106, -0.760 meV
symmetric-state intervalley shift = -5.18 meV
same with static kappa only = -0.92 meV
total energy, envelope radius a and 0.8a = -32.78, -36.50 meV
anisotropic-mass binding = 31.19 meV; contact density ratio 1.661
hydrogenic binding if kappa = 11.7 (rough, 300 K) = 25.68 meV
Debye length at 300 K, 1e+15 cm^-3 = 127.6 nm; level shift 0.99 meV
induced/mean valence density at 0.05, 0.10, 0.20 nm = 0.750, 0.205, 0.024
1-1/eps at q = 3/Bohr: fit, electron gas = 0.0407, 0.0198
fraction of bare attraction removed by finite cores at 0.02, 0.05, 0.10 nm = 0.3495, 0.0433, 0.0002
PASS
```
